# A trap distribution from the slope of a photocurrent

**Lecturer:** Here are photocurrents of a model film of As$_2$Se$_3$ glass, laid out as a test structure for a memory selector layer. The readings are made up for this exercise and rounded as data are. The dark current has been subtracted. The voltage is fixed, the contacts are ohmic, and filters set the generation rate to $G=FG_1$, uniform through the film.

| $F$ | Current at 300 K (nA) | Current at 240 K (nA) |
|---|---|---|
| $1$ | 1.96 | 0.612 |
| $10$ | 8.78 | 2.84 |
| $10^2$ | 36.5 | 14.1 |
| $10^3$ | 161 | 67.1 |

Each current has an independent relative standard error $s$ of 3%. Each temperature has an independent standard error $\delta T$ of 2 K. Take the values of $F$ as free of error. The film has traps whose density falls with depth as $e^{-E/kT_c}$. Find $T_c$ and its standard error.

**Student:** Why should a current slope know about trap depths? And which carriers are moving?

**Lecturer:** Call the mobile carriers electrons. If they are holes, exchange the two signs of charge and measure depth from the valence-band mobility edge; the algebra stays the same. With $E$ the depth below the electron mobility edge, write

$$g(E)=\frac{N_t}{kT_c}e^{-E/kT_c},\qquad E\ge 0,\qquad n=N_c e^{-E_F/kT}.$$

Here $n$ is the free-electron density, $N_c$ the effective density of band states, and $E_F$ the depth of the electron quasi-Fermi level. The traps exchange electrons with the band fast enough to share that level.

**Student:** Then the traps below the level are full. A full trap can't capture another electron, so how can it control recombination?

**Lecturer:** Through neutrality. Each photogenerated hole is captured by a neutral centre, which becomes positive and waits for a free electron. Let $P$ be the density of positive centres and $C$ their capture coefficient, the same for all of them. Neglect free holes, charge already present in the dark, and every other recombination path. Then

$$G=CnP,\qquad P=n+n_t\simeq n_t,$$

where the last step takes $n\ll n_t$. The trapped charge fixes the number of recombination centres.

**Student:** You still owe me $n_t$. A sharp cut at $E_F$ looks too convenient at finite temperature.

**Lecturer:** So keep the Fermi function. Put $\tau=T/T_c$ and $E=E_F+kTy$:

$$n_t=\int_0^\infty\frac{g(E)\,dE}{1+e^{(E_F-E)/kT}}
=N_t e^{-E_F/kT_c}\,\tau\int_{-E_F/kT}^{\infty}\frac{e^{-\tau y}}{1+e^{-y}}\,dy .$$

For $0<\tau<1$ the lower limit can go to $-\infty$. Since $1/(1+e^{-y})<e^{y}$, this adds less than $e^{-(1-\tau)E_F/kT}/(1-\tau)$ to the integral, which vanishes for $E_F\gg kT/(1-\tau)$. The full integral is $\pi/\sin\pi\tau$, and $e^{-E_F/kT_c}=(n/N_c)^{\tau}$, so

$$n_t=N_t\,\frac{\pi\tau}{\sin\pi\tau}\left(\frac{n}{N_c}\right)^{T/T_c}.$$

The thermal smearing changes the prefactor and leaves the power alone.

**Student:** And then $G\propto n^{1+T/T_c}$ at fixed temperature.

**Lecturer:** Yes. With a mobility independent of $n$, the photoconductivity $\sigma_{ph}$ is proportional to $n$, and so is the current:

$$\sigma_{ph}\propto G^{\gamma},\qquad \gamma=\frac{T_c}{T+T_c},\qquad \frac12<\gamma<1\quad\text{for }0<T<T_c .$$

This $\gamma$ is the Rose exponent. Inverting,

$$T_c=\frac{\gamma T}{1-\gamma}.$$

**Student:** Fine. I take the first and last currents and get $\gamma$.

**Lecturer:** That discards two readings. Let $y_i=\log_{10}(I_i/I_1)$ for $i=1,\dots,4$. The values of $\log_{10}F$ deviate from their mean by $-\frac32,-\frac12,\frac12,\frac32$, whose squares sum to 5. The least-squares slope is therefore

$$\gamma=\frac{3(y_4-y_1)+(y_3-y_2)}{10}.$$

It gives $\gamma=$ 0.636 at 300 K and $\gamma=$ 0.682 at 240 K.

**Student:** You can push a line through anything. Do the points lie on it?

**Lecturer:** The largest deviation in $\ln I$ is 0.024 at the higher temperature and 0.023 at the lower one. Both are below $s$, so the power law passes.

**Student:** Now the errors. Is the relative error of $T_c$ simply that of $\gamma$?

**Lecturer:** Differentiate before you decide. To first order, a relative error $s$ in a current is an error $s/\ln 10$ in its decimal logarithm. The four logarithms enter the slope with weights $-\frac{3}{10},-\frac1{10},\frac1{10},\frac3{10}$, whose squares sum to $\frac15$. The common reference $I_1$ in the definition of $y_i$ cancels from the slope. Hence

$$\delta\gamma=\frac{s}{\sqrt5\,\ln 10},$$

which is 0.0058 for either series. Next,

$$\frac{\partial T_c}{\partial\gamma}=\frac{T}{(1-\gamma)^2},\qquad
\frac{\partial T_c}{\partial T}=\frac{\gamma}{1-\gamma},$$

and for independent errors

$$(\delta T_c)^2=\left[\frac{T\,\delta\gamma}{(1-\gamma)^2}\right]^2+\left[\frac{\gamma\,\delta T}{1-\gamma}\right]^2 .$$

Dividing the first term by $T_c^2$ shows that the slope contributes a relative error $\delta\gamma/[\gamma(1-\gamma)]$. The relative error of $\gamma$ is magnified by $1/(1-\gamma)$, which is 2.75 at 300 K and 3.14 at 240 K.

**Student:** So the two series give…

**Lecturer:** Put the numbers in:

| $T$ (K) | $\gamma$ | $T_c$ (K) | $\delta T_c$ (K) |
|---|---|---|---|
| 300 | 0.636 | 525 | 14 |
| 240 | 0.682 | 514 | 14 |

**Student:** They disagree. Doesn't that sink the model?

**Lecturer:** Compare the difference with its own error. The values differ by 11 K, while the standard error of the difference is $\sqrt{(\delta T_{c1})^2+(\delta T_{c2})^2}$, or 20 K. The data are compatible with one $T_c$.

**Student:** Then why measure twice? One series already gave an answer.

**Lecturer:** Any single $\gamma$ between $\frac12$ and 1 gives some $T_c>T$, so one series can't test the temperature dependence. The model demands

$$\frac{\partial\gamma}{\partial T}=-\frac{T_c}{(T+T_c)^2}<0 .$$

Your exponent is indeed lower at the higher temperature, and the change is more than five times its standard error $\sqrt2\,\delta\gamma$. An exponent independent of temperature would fit these two series poorly.

**Student:** So I average the two results?

**Lecturer:** With weights. For weights $w$ and $1-w$ the variance is $w^2(\delta T_{c1})^2+(1-w)^2(\delta T_{c2})^2$. Setting its derivative to zero gives weights proportional to the inverse variances, and

$$T_c=\frac{T_{c1}/(\delta T_{c1})^2+T_{c2}/(\delta T_{c2})^2}{1/(\delta T_{c1})^2+1/(\delta T_{c2})^2},\qquad
\frac1{(\delta T_c)^2}=\frac1{(\delta T_{c1})^2}+\frac1{(\delta T_{c2})^2}.$$

The answer is $T_c=$ 520 K with a standard error of 9.9 K. The energy over which the trap density falls by a factor $e$ is $kT_c=$ 44.8 meV, with a standard error of 0.86 meV. Both temperatures lie below $T_c$, as the integral required.

**Student:** Can I have the trap density $N_t$ as well?

**Lecturer:** Not from these slopes. In $G(n)$, $N_t$ appears in the product $CN_t$: double $C$, halve $N_t$, and every current stays the same. The slopes determine the shape of the distribution, and leave its total density open.